**Path-scaling free energy of the quartic oscillator**

The program tests the identity $\Delta F_P=\int_0^1 d\lambda\,\langle\overline{\xi V'(c+\lambda\xi)}\rangle_\lambda$ for $V=gx^4$. Here $c$ is the path centroid, $\xi$ the zero-mean free-particle fluctuation, $\lambda$ the path scale, $P$ the number of beads, and the bar a mean over beads. It asserts the scaling of the energy levels, the classical formulas, the kinetic-energy form of the integrand and the small-$\lambda$ law. It also asserts that the bead-number error falls by a factor close to four when $P$ doubles from 64 to 128. Monte Carlo slopes at six values of $\lambda$ must agree with a transfer-matrix calculation at the same $P$ within 4.5 standard errors. At $\beta=4$, in units $\hbar=m=g=k_B=1$, the eigenvalue sum gives $\Delta F=0.326789$. The Monte Carlo integral for $P=32$ is $0.32437\pm0.00035$, against the deterministic 32-bead value $0.324085$. A one-step estimate from the classical ensemble gives $0.32353\pm0.00075$.

## Numerical verification

```python
"""Quantum-classical free-energy difference of the quartic oscillator.

Result under test, for H = p^2/(2m) + g x^4 at inverse temperature beta:
  F_quantum - F_classical
      = integral over lam from 0 to 1 of < mean_i xi_i V'(c + lam*xi_i) >_lam
c   : centroid of the closed path
xi  : free-particle path fluctuation with zero mean over the beads
lam : path-scaling parameter (0 = classical, 1 = quantum)
P   : number of beads; a finite P gives the P-bead free energy.
Units: hbar = m = g = k_B = 1, energy unit (hbar^4 g/m^2)^(1/3).
"""
import numpy as np
from scipy.integrate import quad
from scipy.special import gamma

beta = 4.0
kT = 1.0 / beta
P = 32
rng = np.random.default_rng(20241)


def V(x):
    x2 = x * x
    return x2 * x2


def dV(x):
    return 4.0 * x * x * x


# ---------- spectrum in a harmonic-oscillator basis ----------
n_basis, omega = 300, 7.5
n_big = n_basis + 8
off = np.sqrt(np.arange(1, n_big) / (2.0 * omega))
X = np.diag(off, 1) + np.diag(off, -1)
X2 = X @ X
X4 = (X2 @ X2)[:n_basis, :n_basis]
kinetic = (np.diag(omega * (np.arange(n_basis) + 0.5))
           - 0.5 * omega**2 * X2[:n_basis, :n_basis])
E, vec = np.linalg.eigh(kinetic + X4)

# Scaling law of the levels, tested by a fresh diagonalization
lam_test = 0.5
E_scaled = np.linalg.eigvalsh(lam_test**2 * kinetic + X4)
scale_error = np.max(np.abs(E_scaled[:20] / (lam_test**(4 / 3) * E[:20]) - 1))
assert scale_error < 1e-8

# ---------- classical reference ----------
Z_cl = np.sqrt(1 / (2 * np.pi * beta)) * 2 * gamma(1.25) * beta**(-0.25)
int_x = quad(lambda x: np.exp(-beta * V(x)), -4, 4, epsabs=1e-12)[0]
int_p = quad(lambda p: np.exp(-beta * p * p / 2), -12, 12, epsabs=1e-12)[0]
assert abs(int_x * int_p / (2 * np.pi) / Z_cl - 1) < 1e-8
F_cl = -kT * np.log(Z_cl)


def delta_exact(lam):
    """Free-energy difference at path scale lam from the eigenvalue sum."""
    levels = lam**(4 / 3) * E
    F = levels[0] - kT * np.log(np.sum(np.exp(-beta * (levels - levels[0]))))
    return F - (F_cl + kT * np.log(lam))


def slope_exact(lam):
    """Derivative of the difference with respect to lam, from <E>."""
    levels = lam**(4 / 3) * E
    w = np.exp(-beta * (levels - levels[0]))
    return (4 / 3 * np.sum(w * levels) / np.sum(w) - kT) / lam


dF = delta_exact(1.0)
F_q = F_cl + dF

# Kinetic-energy form of the integrand, from eigenvectors at lam = 1
boltz = np.exp(-beta * (E - E[0]))
K_levels = np.sum(vec * (kinetic @ vec), axis=0)
K_mean = np.sum(boltz * K_levels) / np.sum(boltz)
assert abs(2 * (K_mean - kT / 2) - slope_exact(1.0)) < 1e-8

# Leading quantum correction, with the classical average by quadrature
curv = quad(lambda x: 12 * x * x * np.exp(-beta * V(x)), -4, 4)[0] / int_x
curv_formula = 12 * gamma(0.75) / gamma(0.25) / np.sqrt(beta)
assert abs(curv / curv_formula - 1) < 1e-7
leading = beta * curv / 24
small = [abs(delta_exact(s) / (s * s * leading) - 1) for s in (0.1, 0.05)]
assert small[1] < 0.01 and small[1] < 0.5 * small[0]

# ---------- P-bead free energy from a transfer matrix on a grid ----------
grid = np.linspace(-3.3, 3.3, 661)
dx = grid[1] - grid[0]
dist2 = (grid[:, None] - grid[None, :])**2


def delta_beads(lam, beads):
    stiffness = beads / (beta * lam**2)
    half = np.exp(-beta * V(grid) / (2 * beads))
    T = dx * np.sqrt(stiffness / (2 * np.pi)) * np.exp(-stiffness * dist2 / 2)
    T *= half[:, None] * half[None, :]
    Z = np.trace(np.linalg.matrix_power(T, beads))
    return -kT * np.log(Z) - (F_cl + kT * np.log(lam))


bead_numbers = (32, 64, 128)
dF_beads = [delta_beads(1.0, b) for b in bead_numbers]
bias = [value - dF for value in dF_beads]
ratio = bias[1] / bias[2]
assert 3.8 < ratio < 4.2
richardson = (4 * dF_beads[2] - dF_beads[1]) / 3
assert abs(richardson - dF) < 2e-5
dF_P = dF_beads[bead_numbers.index(P)]

# ---------- quadrature in lam ----------
t, wt = np.polynomial.legendre.leggauss(6)
nodes, weights = (t + 1) / 2, wt / 2
exact_slopes = np.array([slope_exact(s) for s in nodes])
quad_error = weights @ exact_slopes - dF
assert abs(quad_error) < 1e-4
step = 1e-3
bead_slopes = np.array([(delta_beads(s + step, P) - delta_beads(s - step, P))
                        / (2 * step) for s in nodes])
assert abs(weights @ bead_slopes - dF_P) < 1e-4

# ---------- free ring-polymer fluctuations with zero centroid ----------
eye = np.eye(P)
laplacian = 2 * eye - np.roll(eye, 1, axis=0) - np.roll(eye, -1, axis=0)
spring, shape = np.linalg.eigh(P / beta * laplacian)
modes = shape[:, 1:] / np.sqrt(spring[1:])
bead_var = np.sum(modes**2, axis=1)
assert np.allclose(bead_var, beta / 12 * (1 - 1 / P**2), rtol=1e-9)
k = np.arange(1, P)
mode_var = beta / (4 * P * np.sin(np.pi * k / P)**2)
assert np.allclose(np.sort(1 / spring[1:]), np.sort(mode_var), rtol=1e-8)

# ---------- Markov-chain sampling at fixed lam ----------
walkers, burn, sweeps = 1500, 150, 450
mix, c_step = 0.6, 0.7
keep = np.sqrt(1 - mix**2)


def sample_slope(lam):
    """Mean integrand, its standard error, and path-move acceptance."""
    xi = rng.standard_normal((walkers, P - 1)) @ modes.T
    c = 0.4 * rng.standard_normal((walkers, 1))
    action = beta * V(c + lam * xi).mean(axis=1)
    total = np.zeros(walkers)
    accepted = 0.0
    for sweep in range(burn + sweeps):
        fresh = rng.standard_normal((walkers, P - 1)) @ modes.T
        trial = keep * xi + mix * fresh
        new = beta * V(c + lam * trial).mean(axis=1)
        ok = new - action < rng.exponential(size=walkers)
        xi[ok] = trial[ok]
        action[ok] = new[ok]
        c_trial = c + c_step * rng.standard_normal((walkers, 1))
        new = beta * V(c_trial + lam * xi).mean(axis=1)
        ok_c = new - action < rng.exponential(size=walkers)
        c[ok_c] = c_trial[ok_c]
        action[ok_c] = new[ok_c]
        if sweep >= burn:
            total += (xi * dV(c + lam * xi)).mean(axis=1)
            accepted += ok.mean()
    means = total / sweeps
    return (means.mean(), means.std(ddof=1) / np.sqrt(walkers),
            accepted / sweeps)


mc = np.array([sample_slope(s) for s in nodes])
z_nodes = (mc[:, 0] - bead_slopes) / mc[:, 1]
assert np.max(np.abs(z_nodes)) < 4.5
dF_mc = weights @ mc[:, 0]
err_mc = np.sqrt(np.sum((weights * mc[:, 1])**2))
assert abs(dF_mc - dF_P) < 4.5 * err_mc + 1e-4
assert err_mc < 0.01 * dF
dF_corrected = dF_mc - bias[0]

# ---------- one-step perturbation from the classical ensemble ----------
n_direct = 100000
c0 = (rng.gamma(0.25, size=n_direct) / beta)**0.25
c0 *= rng.choice([-1.0, 1.0], size=n_direct)
paths = c0[:, None] + rng.standard_normal((n_direct, P - 1)) @ modes.T
factor = np.exp(-beta * (V(paths).mean(axis=1) - V(c0)))
assert factor.max() <= 1 + 1e-10
dF_direct = -kT * np.log(factor.mean())
spread = factor.std(ddof=1) / factor.mean()
err_direct = kT * spread / np.sqrt(n_direct)
assert abs(dF_direct - dF_P) < 4.5 * err_direct

# ---------- output ----------
print("Units: hbar = m = g = k_B = 1; energies in (hbar^4 g/m^2)^(1/3)")
print(f"inverse temperature beta = {beta:.1f} (1/energy), kT = {kT:.4f}")
print(f"beads P = {P}, walkers = {walkers}")
print(f"discarded sweeps = {burn}, measured sweeps = {sweeps}")
print(f"path mixing a = {mix:.1f}, centroid step = {c_step:.1f} (length)")
print("lowest levels E0..E3 (energy):", " ".join(f"{e:.6f}" for e in E[:4]))
print(f"level scaling, largest relative error = {scale_error:.1e}")
print(f"classical partition function = {Z_cl:.6f}")
print(f"quantum partition function = {np.exp(-beta * F_q):.6f}")
print(f"classical free energy = {F_cl:.6f} (energy)")
print(f"quantum free energy = {F_q:.6f} (energy)")
print(f"exact difference = {dF:.6f} (energy)")
print(f"exact difference / kT = {beta * dF:.6f}")
print(f"quantum mean kinetic energy = {K_mean:.6f} (energy)")
print(f"classical mean of V'' = {curv:.6f} (energy/length^2)")
print(f"leading quantum correction = {leading:.6f} (energy)")
print(f"relative error of leading law at lam=0.10: {small[0]:.2e}")
print(f"relative error of leading law at lam=0.05: {small[1]:.2e}")
print(f"free bead mean square fluctuation = {bead_var[0]:.6f} (length^2)")
print("P-bead difference and its error (energy):")
for b, value, error in zip(bead_numbers, dF_beads, bias):
    print(f"  P={b:3d}  {value:.6f}  {error:+.6f}")
print(f"error ratio P=64 to P=128 = {ratio:.3f}")
print(f"extrapolated from P=64 and 128 = {richardson:.6f} (energy)")
print("lam, weight, exact, P-bead, MC, MC error (energy), acceptance:")
for s, w, e, b, row in zip(nodes, weights, exact_slopes, bead_slopes, mc):
    print(f"  {s:.5f} {w:.5f} {e:.5f} {b:.5f} "
          f"{row[0]:.5f} {row[1]:.5f} {row[2]:.2f}")
print(f"largest node deviation = {np.max(np.abs(z_nodes)):.2f} std errors")
print(f"six-node quadrature error = {quad_error:+.1e} (energy)")
print(f"MC integrated difference = {dF_mc:.5f} +/- {err_mc:.5f} (energy)")
print(f"MC with finite-P error removed = {dF_corrected:.5f} (energy)")
print(f"one-step estimate = {dF_direct:.5f} +/- {err_direct:.5f} (energy)")
print(f"one-step samples = {n_direct}")
print(f"one-step mean weight = {factor.mean():.5f}")
print(f"one-step relative spread r of the weight = {spread:.3f}")
print("every check passed")
```

Output:

```
Units: hbar = m = g = k_B = 1; energies in (hbar^4 g/m^2)^(1/3)
inverse temperature beta = 4.0 (1/energy), kT = 0.2500
beads P = 32, walkers = 1500
discarded sweeps = 150, measured sweeps = 450
path mixing a = 0.6, centroid step = 0.7 (length)
lowest levels E0..E3 (energy): 0.667986 2.393644 4.696795 7.335730
level scaling, largest relative error = 3.1e-13
classical partition function = 0.255691
quantum partition function = 0.069187
classical free energy = 0.340946 (energy)
quantum free energy = 0.667735 (energy)
exact difference = 0.326789 (energy)
exact difference / kT = 1.307156
quantum mean kinetic energy = 0.446480 (energy)
classical mean of V'' = 2.027935 (energy/length^2)
leading quantum correction = 0.337989 (energy)
relative error of leading law at lam=0.10: 3.91e-03
relative error of leading law at lam=0.05: 1.01e-03
free bead mean square fluctuation = 0.333008 (length^2)
P-bead difference and its error (energy):
  P= 32  0.324085  -0.002705
  P= 64  0.326101  -0.000689
  P=128  0.326616  -0.000173
error ratio P=64 to P=128 = 3.981
extrapolated from P=64 and 128 = 0.326788 (energy)
lam, weight, exact, P-bead, MC, MC error (energy), acceptance:
  0.03377 0.08566 0.02280 0.02278 0.02282 0.00007 1.00
  0.16940 0.18038 0.11229 0.11214 0.11183 0.00034 0.99
  0.38069 0.23396 0.24566 0.24496 0.24622 0.00065 0.96
  0.61931 0.23396 0.40638 0.40384 0.40362 0.00090 0.90
  0.83060 0.18038 0.54608 0.53998 0.53986 0.00109 0.81
  0.96623 0.08566 0.62488 0.61534 0.61675 0.00126 0.75
largest node deviation = 1.93 std errors
six-node quadrature error = -2.1e-07 (energy)
MC integrated difference = 0.32437 +/- 0.00035 (energy)
MC with finite-P error removed = 0.32708 (energy)
one-step estimate = 0.32353 +/- 0.00075 (energy)
one-step samples = 100000
one-step mean weight = 0.27414
one-step relative spread r of the weight = 0.953
every check passed
```
